# On-Site Disorder Variance and Alloy Scattering in Random SiGeSn: a numerical check

```python
"""
Result under test: in a random alloy whose sites hold species s with
probability x_s and on-site potential V_s, the on-site variance is
    sigma^2 = sum over unordered pairs s<t of x_s x_t (V_s - V_t)^2,
and independent sites scatter a band electron at the rate
    1/tau = (2 pi / hbar) sigma^2 Omega g(E),
Omega = volume per atom, g = density of states per spin, valley and volume.
Species order: Si, Ge, Sn. Potentials are signed and measured from Ge.
"""
from itertools import combinations, permutations, product
from math import gamma
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.fft import fftn, ifftn
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

hbar, e, m0, kB = const.hbar, const.e, const.m_e, const.k


def pair_variance(x, V):
    return sum(x[s] * x[t] * (V[s] - V[t])**2
               for s, t in combinations(range(len(x)), 2))


# ---------- example inputs (rough typical values or round choices) ----------
names = ("Si", "Ge", "Sn")
x = np.array([0.075, 0.905, 0.020])
V = np.array([0.6, 0.0, -0.8])                 # eV
a_species = np.array([0.543, 0.566, 0.649])    # nm
m_long, m_trans = 1.6, 0.08                    # L valley, units of m0
T = 300.0                                      # K
n_valleys = 4
sigma2 = pair_variance(x, V)                   # eV^2

# ---------- symbolic identity for four species ----------
xs = list(sp.symbols("x1:4"))
xs.append(1 - sum(xs))
vs = sp.symbols("v1:5")
moment_form = (sum(p * v**2 for p, v in zip(xs, vs))
               - sum(p * v for p, v in zip(xs, vs))**2)
assert sp.expand(moment_form - pair_variance(xs, vs)) == 0

# ---------- enumeration of every configuration of a six-site alloy ----------
n_sites = 6
sites = np.arange(n_sites)
configs = np.array(list(product(range(3), repeat=n_sites)))
q_values = 2 * np.pi * np.arange(n_sites) / n_sites


def enumerated(configurations, probability, x_mean):
    """Site covariance matrix and mean |M_q|^2 for all q."""
    dV = V[configurations] - x_mean @ V
    cov = dV.T @ (probability[:, None] * dV)
    M = dV @ np.exp(1j * np.outer(sites, q_values)) / n_sites
    return cov, probability @ np.abs(M)**2


p_random = np.prod(x[configs], axis=1)
cov, power = enumerated(configs, p_random, x)
assert np.allclose(cov, sigma2 * np.eye(n_sites), atol=1e-12)
assert np.allclose(power, sigma2 / n_sites, atol=1e-12)

# cross-term form with Ge as the zero, against the enumerated variance
two_binaries = x[0]*(1 - x[0])*V[0]**2 + x[2]*(1 - x[2])*V[2]**2
cross_term = -2 * x[0] * x[2] * V[0] * V[2]
assert abs(cov[0, 0] - two_binaries - cross_term) < 1e-12

# fixed atom counts: one Si, three Ge, two Sn
fixed = np.array(sorted(set(permutations((0, 1, 1, 1, 2, 2)))))
x_fixed = np.array([1, 3, 2]) / 6
cov_f, power_f = enumerated(fixed, np.full(len(fixed), 1/len(fixed)), x_fixed)
s2_fixed = pair_variance(x_fixed, V)
assert np.allclose(np.diag(cov_f), s2_fixed, atol=1e-12)
assert np.allclose(power_f[1:], s2_fixed / (n_sites - 1), atol=1e-12)

# correlated chain: same site variance, different scattering power
copy_prob = 0.3
step = copy_prob * np.eye(3) + (1 - copy_prob) * np.tile(x, (3, 1))
p_chain = x[configs[:, 0]].copy()
for i in range(n_sites - 1):
    p_chain *= step[configs[:, i], configs[:, i + 1]]
cov_c, power_c = enumerated(configs, p_chain, x)
assert np.allclose(np.diag(cov_c), sigma2, atol=1e-12)
separation = sites[:, None] - sites[None, :]
for q, value in zip(q_values, power_c):
    expected = sigma2 * np.sum(copy_prob**np.abs(separation)
                               * np.cos(q * separation)) / n_sites**2
    assert abs(value - expected) < 1e-12
assert power_c[0] > 1.2 * sigma2 / n_sites

# ---------- decay of a plane wave in a 3D ternary lattice ----------
# Cubic lattice, hopping = hbar = 1. Random boundary phases remove the
# degeneracies. The states lie near the band centre, E = 0.
rng = np.random.default_rng(12)
L, dt, t_early, t_late, runs = 24, 0.1, 4.0, 12.0, 16
x_lat, V_lat = np.array([0.30, 0.45, 0.25]), np.array([0.40, 0.0, -0.45])


def cubic_band(kx, ky, kz):
    return -2 * (np.cos(kx)[:, None, None] + np.cos(ky)[None, :, None]
                 + np.cos(kz)[None, None, :])


survival = np.zeros(2)
for _ in range(runs):
    phases = rng.uniform(0, 2 * np.pi, 3)
    band = cubic_band(*[(2*np.pi*np.arange(L) + ph) / L for ph in phases])
    candidates = np.argwhere(np.abs(band) < 0.05)
    start = tuple(candidates[rng.integers(len(candidates))])
    potential = V_lat[rng.choice(3, size=(L, L, L), p=x_lat)]
    half_kinetic = np.exp(-0.5j * dt * band)
    kick = np.exp(-1j * dt * potential)
    psi = np.zeros((L, L, L), complex)
    psi[start] = 1.0
    for n in range(1, round(t_late / dt) + 1):
        psi = half_kinetic * fftn(kick * ifftn(half_kinetic * psi))
        if n == round(t_early / dt):
            survival[0] += abs(psi[start])**2 / runs
    survival[1] += abs(psi[start])**2 / runs
rate_wave = np.log(survival[0] / survival[1]) / (t_late - t_early)
k_fine = 2 * np.pi * (np.arange(100) + 0.5) / 100
dos_site = np.mean(np.abs(cubic_band(k_fine, k_fine, k_fine)) < 0.5)
rate_lattice = 2 * np.pi * pair_variance(x_lat, V_lat) * dos_site
# 10 %: finite sampling plus terms of higher order in the disorder
assert abs(rate_wave / rate_lattice - 1) < 0.10

# ---------- rate and mobility in an ellipsoidal valley ----------
a_nm = x @ a_species
omega = (a_nm * 1e-9)**3 / 8
m_d = (m_long * m_trans**2)**(1/3)
m_c = 3 / (1/m_long + 2/m_trans)
kT = kB * T


def dos(E):
    return (2 * m_d * m0)**1.5 * np.sqrt(E) / (4 * np.pi**2 * hbar**3)


def rate(E):
    return 2 * np.pi / hbar * sigma2 * e**2 * omega * dos(E)


def mobility(temp):
    tau_mean = gamma(2) / gamma(2.5) / rate(kB * temp)
    return e * tau_mean / (m_c * m0) * 1e4     # cm2/Vs


# direct sums over the anisotropic k-space
pts, E_max = 1200, 25 * kT
frac = (np.arange(pts) + 0.5) / pts
kp_max = np.sqrt(2 * m_trans * m0 * E_max) / hbar
kl_max = np.sqrt(2 * m_long * m0 * E_max) / hbar
kp, kl = (frac * kp_max)[:, None], (frac * kl_max)[None, :]
E_k = hbar**2 / (2*m0) * (kp**2 / m_trans + kl**2 / m_long)
cell = 2 * (2*np.pi*kp) * (kp_max/pts) * (kl_max/pts) / (2*np.pi)**3
E_test, width = 2 * kT, 0.1 * kT
delta = np.exp(-0.5*((E_k - E_test)/width)**2) / (width*np.sqrt(2*np.pi))
rate_sum = 2*np.pi/hbar * sigma2 * e**2 * omega * np.sum(cell * delta)
assert abs(rate_sum / rate(E_test) - 1) < 0.005
v2 = (hbar*kp/(m_trans*m0))**2 + (hbar*kl/(m_long*m0))**2
weight = cell * np.exp(-E_k / kT)
mu_sum = e/(3*kT) * np.sum(weight * v2 / rate(E_k)) / np.sum(weight) * 1e4
mu = mobility(T)
assert abs(mu_sum / mu - 1) < 0.005

# ---------- rough model estimates for neglected effects ----------
# repeated scattering from one site: check t = V/(1 - V g0) by inversion
ring = -(np.roll(np.eye(30), 1, axis=0) + np.roll(np.eye(30), -1, axis=0))
E_out, v_imp = -2.5, 0.7
g0_ring = np.linalg.inv(E_out*np.eye(30) - ring)[0, 0]
ring_imp = ring.copy()
ring_imp[0, 0] += v_imp
g_full = np.linalg.inv(E_out*np.eye(30) - ring_imp)[0, 0]
assert abs(v_imp + v_imp**2*g_full - v_imp/(1 - v_imp*g0_ring)) < 1e-12
# crude cutoff: the valleys together hold half a state per atom and spin.
# The resulting band is far wider than the lowest conduction band of Ge, which
# spans about 3 eV. With g0 near -0.5/eV, as that band suggests, corrections of
# tens of percent are plausible, so the ratio below does not size the effect.
dos_coeff = n_valleys * omega * dos(e) * e     # per atom, at E = 1 eV
E_cut = (0.5 * 1.5 / dos_coeff)**(2/3)         # eV
g0 = -2 * dos_coeff * np.sqrt(E_cut)           # 1/eV at the band edge
dev = V - x @ V
t_site = dev / (1 - dev * g0)
born_ratio = (x @ t_site**2 - (x @ t_site)**2) / sigma2

mu_four = mu / n_valleys
mu_phonon = 4000.0                             # rough, cm2/Vs
mu_total = 1 / (1/mu_four + 1/mu_phonon)
neighbour_corr = -0.05
order_factor = 1 + 4 * neighbour_corr


def valley_ratio(count, mass, offset_eV):
    return (count * mass**1.5 / (n_valleys * m_d**1.5)
            * np.exp(-offset_eV * e / kT))


off_delta, off_gamma, m_delta, m_gamma = 0.10, 0.15, 0.32, 0.04
pop_delta = valley_ratio(6, m_delta, off_delta)
pop_gamma = valley_ratio(1, m_gamma, off_gamma)

density = 1e17                                 # cm^-3
N_c = 2*n_valleys*(m_d*m0*kT/(2*np.pi*hbar**2))**1.5 * 1e-6


def filling(eta):
    integral = quad(lambda u: np.sqrt(u)*expit(eta - u), 0, 60, limit=200)[0]
    return 2/np.sqrt(np.pi) * integral


eta_F = brentq(lambda z: filling(z) - density/N_c, -15, 5)


def fermi_moment(power_of_E):
    return quad(lambda u: u**power_of_E*expit(eta_F - u)*expit(u - eta_F),
                0, 60, limit=200)[0]


degeneracy_ratio = (fermi_moment(1.0)/fermi_moment(1.5)) / (gamma(2)/gamma(2.5))

# ---------- printed results ----------
for s in range(3):
    print(f"{names[s]}: fraction {x[s]:.3f}, potential from Ge {V[s]:+.2f} eV, "
          f"lattice constant {a_species[s]:.3f} nm")
print(f"Mean potential: {x @ V:.4f} eV")
for s, t in combinations(range(3), 2):
    part = x[s]*x[t]*(V[s] - V[t])**2
    print(f"Pair {names[s]}-{names[t]}: x*x = {x[s]*x[t]:.6f}, difference "
          f"{V[s]-V[t]:+.2f} eV, part {part:.6f} eV^2, share {100*part/sigma2:.1f} %")
print(f"On-site variance, pair sum: {sigma2:.6f} eV^2")
print(f"On-site variance, enumerated: {cov[0, 0]:.6f} eV^2")
print(f"Standard deviation: {np.sqrt(sigma2):.4f} eV")
print(f"Two binary variances alone: {two_binaries:.6f} eV^2")
print(f"Cross term: {cross_term:+.6f} eV^2")
print(f"Lattice test fractions: {x_lat}; potentials: {V_lat} hopping")
print(f"Lattice test variance: {pair_variance(x_lat, V_lat):.5f} hopping^2")
print(f"Lattice test states per site: {dos_site:.4f} 1/hopping")
print(f"Lattice decay rate, wave propagation: {rate_wave:.4f} hopping/hbar")
print(f"Lattice decay rate, golden rule: {rate_lattice:.4f} hopping/hbar")
print(f"Temperature: {T:.0f} K; thermal energy: {kT/e*1e3:.2f} meV")
print(f"Alloy lattice constant: {a_nm:.4f} nm")
print(f"Volume per atom: {omega*1e27:.5f} nm^3")
print(f"L masses: longitudinal {m_long:.2f}, transverse {m_trans:.2f} m0")
print(f"Density-of-states mass {m_d:.4f}, conductivity mass {m_c:.4f} m0")
print(f"States per spin and valley at E = kT: {dos(kT)*e*1e-6:.3e} 1/(eV cm^3)")
print(f"Intravalley rate at E = kT: {rate(kT):.3e} 1/s")
print(f"Relaxation time at E = kT: {1e12/rate(kT):.3f} ps")
print(f"Averaged relaxation time: {1e12*gamma(2)/gamma(2.5)/rate(kT):.3f} ps")
print(f"Intravalley alloy mobility, formula: {mu:.0f} cm2/Vs")
print(f"Intravalley alloy mobility, k-space sum: {mu_sum:.0f} cm2/Vs")
print(f"Alloy mobility, equal scattering to 4 L valleys: {mu_four:.0f} cm2/Vs")
print(f"Rough phonon-limited mobility (input): {mu_phonon:.0f} cm2/Vs")
print(f"Four-valley alloy and phonons, inverse sum: {mu_total:.0f} cm2/Vs")
print(f"Intravalley alloy mobility at 400 K: {mobility(400.0):.0f} cm2/Vs")
print(f"Band cutoff for repeated scattering: {E_cut:.2f} eV; g0: {g0:.3f} 1/eV")
print(f"Repeated-scattering rate / Born rate, for this crude cutoff only: {born_ratio:.3f}")
print(f"Neighbour correlation (input): {neighbour_corr:.2f}; "
      f"small-q rate factor: {order_factor:.2f}")
print(f"Delta valleys: offset {off_delta:.2f} eV, mass {m_delta:.2f} m0, "
      f"population/L {100*pop_delta:.2f} %")
print(f"Gamma valley: offset {off_gamma:.2f} eV, mass {m_gamma:.2f} m0, "
      f"population/L {100*pop_gamma:.4f} %")
print(f"Electron density: {density:.1e} cm^-3; L-valley N_c: {N_c:.2e} cm^-3")
print(f"Mobility with Fermi statistics / nondegenerate: {degeneracy_ratio:.4f}")
print(f"Intravalley level broadening hbar/tau at kT: {hbar*rate(kT)/e*1e3:.3f} meV")
print("checks complete")
```

It prints:

```
Si: fraction 0.075, potential from Ge +0.60 eV, lattice constant 0.543 nm
Ge: fraction 0.905, potential from Ge +0.00 eV, lattice constant 0.566 nm
Sn: fraction 0.020, potential from Ge -0.80 eV, lattice constant 0.649 nm
Mean potential: 0.0290 eV
Pair Si-Ge: x*x = 0.067875, difference +0.60 eV, part 0.024435 eV^2, share 62.7 %
Pair Si-Sn: x*x = 0.001500, difference +1.40 eV, part 0.002940 eV^2, share 7.5 %
Pair Ge-Sn: x*x = 0.018100, difference +0.80 eV, part 0.011584 eV^2, share 29.7 %
On-site variance, pair sum: 0.038959 eV^2
On-site variance, enumerated: 0.038959 eV^2
Standard deviation: 0.1974 eV
Two binary variances alone: 0.037519 eV^2
Cross term: +0.001440 eV^2
Lattice test fractions: [0.3  0.45 0.25]; potentials: [ 0.4   0.   -0.45] hopping
Lattice test variance: 0.09857 hopping^2
Lattice test states per site: 0.1426 1/hopping
Lattice decay rate, wave propagation: 0.0878 hopping/hbar
Lattice decay rate, golden rule: 0.0883 hopping/hbar
Temperature: 300 K; thermal energy: 25.85 meV
Alloy lattice constant: 0.5659 nm
Volume per atom: 0.02266 nm^3
L masses: longitudinal 1.60, transverse 0.08 m0
Density-of-states mass 0.2172, conductivity mass 0.1171 m0
States per spin and valley at E = kT: 5.542e+19 1/(eV cm^3)
Intravalley rate at E = kT: 4.670e+11 1/s
Relaxation time at E = kT: 2.141 ps
Averaged relaxation time: 1.611 ps
Intravalley alloy mobility, formula: 24202 cm2/Vs
Intravalley alloy mobility, k-space sum: 24202 cm2/Vs
Alloy mobility, equal scattering to 4 L valleys: 6050 cm2/Vs
Rough phonon-limited mobility (input): 4000 cm2/Vs
Four-valley alloy and phonons, inverse sum: 2408 cm2/Vs
Intravalley alloy mobility at 400 K: 20959 cm2/Vs
Band cutoff for repeated scattering: 8.32 eV; g0: -0.180 1/eV
Repeated-scattering rate / Born rate, for this crude cutoff only: 1.022
Neighbour correlation (input): -0.05; small-q rate factor: 0.80
Delta valleys: offset 0.10 eV, mass 0.32 m0, population/L 5.61 %
Gamma valley: offset 0.15 eV, mass 0.04 m0, population/L 0.0060 %
Electron density: 1.0e+17 cm^-3; L-valley N_c: 1.02e+19 cm^-3
Mobility with Fermi statistics / nondegenerate: 0.9986
Intravalley level broadening hbar/tau at kT: 0.307 meV
checks complete
```
